# Stability of two coupled reactive sputtering zones under mean-pressure control

Q: Two identical zones sputter aluminium in argon and oxygen. One controller reads the mean oxygen pressure and feeds both zones equally. The mean stays on its setpoint. What is left to go wrong?

A: The difference between the zones. If one gains oxygen pressure and the other loses as much, the mean is unchanged and the controller sees nothing. Whether the difference grows depends on how the surfaces consume oxygen, so they need equations first.

I use the surface-coverage (Berg) model. Let $t$ be the compound-covered fraction of the target and $c$ that of the collector, meaning substrates and shields. The areas are $A_t$ and $A_c$, with $r=A_t/A_c$; $N$ is the density of metal sites. At oxygen partial pressure $p$, $\kappa p$ molecules strike unit area per second. They stick to metal with probability $\alpha_t$ or $\alpha_c$, and not to compound. Each converts $\eta$ sites: O$_2$ brings two atoms and AlO$_{1.5}$ needs 1.5, so $\eta=4/3$. The ion flux $j$ removes $Y_m$ sites per ion from metal and $Y_c$ from compound. Then

$$N\dot t=\eta\alpha_t\kappa p(1-t)-jY_ct,$$

$$N\dot c=\eta\alpha_c\kappa p(1-c)+rj\left[Y_ct(1-c)-Y_m(1-t)c\right].$$

In the bracket, compound landing on metal raises $c$ and metal landing on compound lowers it. Like landing on like changes nothing. The factor $r$ spreads the target's flux over the collector. Ion current and yields are fixed, and sputtered flux stays in its own zone.

Q: And the gas?

A: Each zone is well mixed, with volume $V$ and pumping speed $S$. A conductance $C$ joins them. With flows in pressure times volume per time, at one fixed temperature,

$$V\dot p_1=q-Sp_1-g_1-C(p_1-p_2),$$

and likewise with 1 and 2 exchanged. The surface uptake is

$$g=wp\left[\alpha_tA_t(1-t)+\alpha_cA_c(1-c)\right],$$

where $w$, a quarter of the mean molecular speed, is the effusion volume rate per area. No sputtered oxygen returns to the gas.

Q: More pressure should mean more uptake, which opposes the disturbance. Where is the danger?

A: More pressure also covers the metal that does the consuming. Let the surfaces reach steady state at fixed $p$. Define

$$p_t=\frac{jY_c}{\eta\alpha_t\kappa},\quad z=\frac p{p_t},\quad b=\frac{\alpha_c}{\alpha_t},\quad m=\frac{Y_m}{Y_c}.$$

The target balance divided by $jY_c$ reads $z(1-t)=t$, so $t=z/(1+z)$ and $1-t=1/(1+z)$. The collector balance divided by $jY_c$ is

$$bz(1-c)+rt(1-c)-rm(1-t)c=0.$$

Write the last $c$ as $1-(1-c)$, collect $1-c$, and multiply numerator and denominator by $1+z$:

$$1-c=\frac{rm(1-t)}{bz+rt+rm(1-t)}=\frac{rm}{D},$$

$$D=rm+(r+b)z+bz^2.$$

Insert both metal fractions in $g$, using $p=p_tz$ and $\alpha_cA_c=\alpha_tA_tb/r$. The steady uptake is

$$G(p)=w\alpha_tA_tp_t\left[\frac z{1+z}+\frac{bmz}{D}\right].$$

Since $d/dp=p_t^{-1}d/dz$ and $D-zD'=rm-bz^2$, the quotient rule gives

$$G'(p)=w\alpha_tA_t\left[\frac1{(1+z)^2}+\frac{bm(rm-bz^2)}{D^2}\right].$$

The second term turns negative once $bz^2>rm$: the collector then loses metal faster than the pressure rises.

Q: Must the total slope become negative?

A: Only if $m>1$. At large $z$ the bracket tends to $(1-m)/z^2$, which is negative for $m>1$. For $m\le1$, the size of a negative second term is at most $b^2z^2/D^2$, because $m(bz^2-rm)\le bz^2$. Since $D\ge bz(1+z)$, this is no larger than $1/(1+z)^2$, and $G'\ge0$. The falling uptake therefore needs metal to sputter faster than compound.

Q: Now show me that the controller really misses the difference. It has a gain; a strong one might help.

A: Put $p_1=P+x$ and $p_2=P-x$, with $P$ the setpoint. Subtract the gas equations and halve. The common $q$ cancels, and $p_1-p_2=2x$ makes the exchange term $2Cx$:

$$V\dot x=-(S+2C)x-\tfrac12(g_1-g_2).$$

Now perturb the equal state by $t_{1,2}=t\pm\tau$ and $c_{1,2}=c\pm\gamma$. To first order the mean does not move, so no gain enters:

$$\dot\tau=-A\tau+ax,\qquad\dot\gamma=-B\gamma+d\tau+ex,$$

$$V\dot x=-(S+2C+h)x+u\tau+v\gamma.$$

The coefficients follow by differentiating the balances:

$$A=\frac{\eta\alpha_t\kappa P+jY_c}{N},\qquad a=\frac{\eta\alpha_t\kappa(1-t)}N,$$

$$B=\frac{\eta\alpha_c\kappa P+rj[Y_ct+Y_m(1-t)]}{N},$$

$$d=\frac{rj[Y_c(1-c)+Y_mc]}N,\qquad e=\frac{\eta\alpha_c\kappa(1-c)}N,$$

$$h=\frac{g}{P},\qquad u=wP\alpha_tA_t,\qquad v=wP\alpha_cA_c.$$

All are positive. With $P$ held ideally, the remaining even disturbances are those of the surfaces alone, and they decay at rates $A$ and $B$.

Q: Surfaces respond with a delay. A delayed feedback can oscillate before any static threshold is reached.

A: Here it cannot. For a disturbance varying as $e^{\lambda t'}$, with $t'$ the time, solve the surface equations for $\tau$ and $\gamma$ and insert them in the gas equation:

$$\lambda V+S+2C+h=K(\lambda),$$

$$K(\lambda)=\frac{ua}{\lambda+A}+\frac{v}{\lambda+B}\left(e+\frac{da}{\lambda+A}\right).$$

At $\lambda=0$ the surfaces follow the pressure statically: $dt/dp=a/A$ and $dc/dp=(e+da/A)/B$. The chain rule applied to $G(p)=g(t(p),c(p),p)$ then gives $G'(P)=h-K(0)$.

Suppose $S+2C+G'(P)>0$, that is, $S+2C+h>K(0)$. If $\mathrm{Re}\,\lambda\ge0$, the left side has real part at least $S+2C+h$. On the right $|\lambda+A|\ge A$ and $|\lambda+B|\ge B$, so $|K(\lambda)|\le K(0)$. The two sides cannot be equal, and every disturbance decays.

Suppose instead that the sum is negative. At $\lambda=0$ the left side is below the right; at large real $\lambda$ it is above. A positive real root lies between, and a disturbance grows. A complex root $\mu+i\omega$ with $\mu\ge0$ cannot outrun it: taking real parts gives $\mu V+S+2C+h\le K(\mu)$, so a real root lies at $\mu$ or beyond. The linear threshold is therefore

$$C_*=\frac{-G'(P)-S}{2}.$$

Equality is marginal. If $C_*<0$, small disturbances decay even without a connection; large ones need a separate test, given below.

This was tested on 250 random parameter sets by differentiating the rate equations numerically. Where $G'<0$, $S+2C$ was set 2% below and 2% above $-G'$. The leading eigenvalue was real and had the predicted sign each time.

Q: Why half the pumping deficit?

A: A single zone fed at constant flow obeys the same linear equations without the exchange term, so it needs $S>-G'$. In the odd mode, a pressure excess $x$ faces a deficit $-x$ next door, and the conductance carries $2Cx$. It acts as extra pumping speed $2C$. The conductance does nothing for the common mode, which still needs the controller.

Q: Give me numbers, with the arithmetic.

A: Take rough values for aluminium in oxygen: $Y_m=0.8$, $Y_c=0.05$, and sticking 0.3 on both surfaces. Each zone has 4 A on a 200 cm² target, a 2000 cm² collector, and $S=100$ L/s. Thus $r=0.1$, $b=1$, $m=16$. At 300 K, $w=11.14$ L/(s cm²) and $p_t=0.0435$ mTorr.

At $P=0.10$ mTorr, $z=2.298$ and $D=1.6+1.1z+z^2=9.41$. The prefactor is $w\alpha_tA_t=11.14\times0.3\times200=668$ L/s, so

$$G'=668\left[0.092+\frac{16(1.6-5.28)}{9.41^2}\right]\approx-383\ \mathrm{L/s}.$$

Hence $C_*=(383-100)/2\approx142$ L/s.

For proportional gains of 1000 and 5000 L/s, with integral gains of the same numbers in L/s², the full equations gave the same growth rate at $0.9C_*$ and stability at $1.1C_*$. With no feedback, the system was still unstable at $1.1C_*$.

Q: Below threshold, does one zone run away without limit?

A: No. In a steady state the surfaces are steady too, and the difference equation becomes

$$\sigma(x)\equiv\frac{G(P-x)-G(P+x)}{2x}=S+2C.$$

For $C<C_*$, $\sigma$ starts at $-G'(P)>S+2C$ as $x\to0$. At $x=P$ one pressure is zero and $\sigma=-G(2P)/(2P)<0$. By continuity an unequal steady state lies between. Exchanging the zones gives its mirror image.

With $C=40$ L/s the difference grows by a factor $e$ in 0.71 s. Time integration from a small difference ended at the predicted split: 0.164 mTorr in one zone and 0.036 mTorr in the other, whose mean is still 0.10 mTorr. The target coverages are 0.79 and 0.45; the collector coverages are 0.92 and 0.50. "Poisoned" and "metallic" are thus relative terms here. The metal sites sputtered per ion, $Y_m(1-t)+Y_ct$, are 0.21 and 0.46, so one zone deposits metal, free or bound, about 2.2 times as fast as the other.

Q: Is the split gradual as $C$ falls through the threshold?

A: That depends on the third derivative. Expanding both values of $G$ about $P$ cancels the even terms:

$$\sigma(x)=-G'(P)-\frac{G'''(P)}6x^2+\cdots.$$

Setting this equal to $S+2C$ and using $-G'-S=2C_*$ gives

$$x^2\approx\frac{12(C_*-C)}{G'''(P)}.$$

For $G'''>0$ the split grows from zero as $C$ drops below $C_*$. At 0.10 mTorr and $C=0.995C_*$, the law gives $x=0.00680$ mTorr against 0.00678 from the full steady equation.

For $G'''<0$, $\sigma$ first rises with $x$. Just above $C_*$ it crosses $S+2C$ on the way up and again on the way down. Unequal steady states then coexist with a linearly stable equal state.

Q: So your threshold can pass a line that fails after an arc or a restart?

A: Yes. At $P=0.30$ mTorr the linear threshold is only 21 L/s, but secants of $G$ reach across to its steeper part at lower pressure. Unequal states disappear only above 39.6 L/s. At 30.3 L/s, an initial $x$ of 0.0003 mTorr died away. A start with one zone fully covered, the other bare, and nearly all the oxygen in the covered one ended at $x=0.254$ mTorr, or 0.554 and 0.046 mTorr. A test with small disturbances would have missed this state.

Q: Then what guarantees recovery from any start?

A: Under ideal control of the mean, it suffices that $C>C_*$ and $\sigma(x)<S+2C$ for every $0<x<P$. The equal state is then the sole steady state, but convergence still needs an argument.

Call one state higher than another if $t_1,c_1,x$ are no smaller and $t_2,c_2$ no larger. Raising $x$ promotes coverage in zone 1 and hinders it in zone 2. Raising $t_1$ raises $\dot c_1$, and similarly in zone 2. Raising $t_1$ or $c_1$ lowers $g_1$ and so raises $\dot x$; lowering $t_2$ or $c_2$ raises $g_2$ and also raises $\dot x$. Each variable, counted in this order, is pushed up or left alone by the others. Two ordered trajectories therefore stay ordered: where a component first becomes equal, the higher trajectory has at least as large a rate. (For a tie in rates, add a small positive rate to the higher trajectory and let it go to zero.)

Coverages cannot leave $[0,1]$, because their rates at the ends point inward or vanish. Nor can $x$ leave $[-P,P]$: at $x=P$, $g_2=0$ and $\dot x<0$, with the mirror result at $-P$. Start from the highest corner, $t_1=c_1=1$, $t_2=c_2=0$, $x=P$. Any later state is no higher than this start. Order preservation then makes the whole trajectory descend, and being bounded it tends to a steady state. The trajectory from the lowest corner rises to one. All others lie between these two, and with one steady state available they are squeezed onto it.

Q: Might ideal control demand negative oxygen flow?

A: No. Adding the gas equations with a fixed mean gives $2q=2SP+g_1+g_2\ge0$. An upper limit on the flow valve is outside the argument.

Q: I would rather not compute secants for every setpoint.

A: A secant slope is an average of the slope, so $\sigma(x)$ never exceeds the largest $-G'$. A sufficient condition at every setpoint is

$$C>\frac{\max(-G')-S}{2}.$$

For the example this is 144 L/s, set by the steepest fall at 0.108 mTorr. At 5% above it, with $P=0.10$ mTorr, twelve random starts all returned to equality.

At fixed yields, sticking and areas, the current does not alter this bound: $G'$ depends on it through $z$ alone, so current moves the steepest point in pressure without changing its slope. Volume and site density set the speed of growth, not the threshold.

Q: Real zones are not identical. Suppose the flow splitter is off by 1%.

A: Let the flows be $q(1\pm\epsilon)$. The difference equation gains the source $\epsilon q$, and for small $x$

$$(S+2C+G')x=\epsilon q,\qquad x=\frac{\epsilon q}{2(C-C_*)}\quad(C>C_*).$$

Near threshold the zones are stable but very sensitive. At 0.10 mTorr,

$$G=668\times0.0435\left[0.697+\frac{16\times2.298}{9.41}\right]\approx134$$

in mTorr L/s. Pumping adds $SP=10$, so $q\approx144$ mTorr L/s, or 10.3 sccm. With $C=200$ L/s and $\epsilon=0.01$,

$$x\approx\frac{1.44}{2(200-141.6)}\approx0.0123\ \mathrm{mTorr}.$$

The nonlinear balance gives 0.0119 mTorr. A 1% flow error becomes a 12% pressure error in each zone, relative to the mean.

Q: Is 200 L/s then a safe design for a real aluminium line?

A: Not on this evidence. A few mTorr of argon with oxygen near 0.1 mTorr is a plausible regime for such a process, but the yields and sticking are rough, and equal sticking on both surfaces is a simplification. The target is small beside production cathodes. Changing one assumption at a time moves the 144 L/s worst-case linear threshold as follows.

- The discharge voltage of aluminium falls as its target oxidizes. If full coverage lowers it by 30% at fixed current, and both yields fall in proportion, the threshold becomes 217 L/s, above the proposed design.
- Doubling both sticking probabilities gives 338 L/s, because $G'$ is proportional to them at fixed $b$. Raising them only from 0.3 to 0.4 gives 209 L/s, already above the design. Lowering them to 0.2 gives 79 L/s, and to 0.1 only 15 L/s.
- Doubling $Y_c$ gives 88 L/s; halving it gives 194 L/s.
- Gas at 400 K gives 174 L/s, since $w\propto\sqrt T$ multiplies $G'$. That is a 21% rise. A thin hole conducts 15% more at this temperature, which offsets only part of it; a duct limited by diffusion through argon, treated below, gains more than 21% at fixed argon pressure.
- In 3 mTorr of argon, oxygen ions in proportion to oxygen pressure add 0.116 to the target's effective sticking by implantation. The threshold becomes 156 L/s.
- If 5% of sputtered flux lands in the other zone, the odd part of that flux is multiplied by $1-2\times0.05=0.9$. The threshold falls to 114 L/s.

Sticking and voltage matter most here, so both should be measured or fitted for the actual line. Combined changes were not calculated. Oxygen stored below the surface and changes of the erosion profile are also left out.

Q: How large an opening is 200 L/s?

A: A thin hole in molecular flow has $C=w\pi R^2$, hence $R=2.4$ cm. A duct of length $L=5$ cm adds wall collisions and diffusion through argon. Adding the resistances of the opening, a long molecular tube and the diffusing column gives the rough interpolation

$$C\approx\frac{w\pi R^2}{1+3L/(8R)+wL/D_g}.$$

With a hard-sphere estimate $D_g=4.7\times10^4$ cm²/s at 3 mTorr of argon, the radius becomes 3.9 cm. This still omits diffusion through the argon outside the two ends, which matters because the mean free path, about 2 cm, is shorter than the opening is wide. It adds roughly $\pi wR/(2D_g)$ to the denominator and raises the radius to about 5 cm. Sizing the duct as a thin hole in molecular flow would leave it much too small.

Q: And is each zone itself well mixed?

A: For a zone of length $\ell=30$ cm and volume 27 L, the slowest pressure variation along it decays by diffusion at $D_g(\pi/\ell)^2$. Times $V$, this is an exchange of 14,000 L/s. It plays the part of $2C$, of which 288 L/s is needed, so pressure differences along the zone do not grow by themselves. Uniform pressure also requires the oxygen to be fed evenly along the zone. If it all entered at one end, the same diffusion estimate would give about 0.13 mTorr there and 0.08 mTorr at the other end, for a mean of 0.10 mTorr.

Now lengthen the zone at fixed cross-section, with target, collector, current and pumping fixed per unit length. The exchange falls as $1/\ell$ and the need grows as $\ell$, so their ratio, 49 here, falls as $1/\ell^2$. It reaches one at about seven times the length, near 2 m. By this estimate a single long cathode can face the same instability between its own two ends, and one pressure reading would not reveal it. The numerical output lists most of the values used above.

## Values computed for the example and the checks

```
Gas temperature: 300 K
Current per zone: 4 A
Target area: 200 cm2
Collector area: 2000 cm2
Metal yield (rough): 0.8
Compound yield (rough): 0.05
Sticking, both surfaces (rough): 0.3
Sites converted per O2: 1.3333
Surface site density: 1e+15 1/cm2
Pumping speed per zone: 100 L/s
Zone volume: 27 L
Effusion rate per area w: 11.138 L/(s cm2)
Pressure scale p_t: 0.043522 mTorr
Main mean setpoint: 0.1 mTorr
Uptake slope there: -383.16 L/s
Local threshold there: 141.58 L/s
Worst-case threshold: 143.99 L/s
Pressure of steepest uptake fall: 0.10834 mTorr
Inlet flow per zone: 10.346 sccm
Low conductance example: 40 L/s
Odd-mode e-fold time there: 0.70753 s
Split high pressure: 0.16378 mTorr
Split low pressure: 0.036222 mTorr
Target coverage, high-p zone: 0.79005
Target coverage, low-p zone: 0.45423
Collector coverage, high-p zone: 0.9196
Collector coverage, low-p zone: 0.50127
Near-threshold C/C_local: 0.995
Near-threshold x, solved: 0.0067784 mTorr
Near-threshold x, cubic law: 0.0067977 mTorr
Higher mean setpoint: 0.3 mTorr
Higher-setpoint local threshold: 21.001 L/s
Higher-setpoint full threshold: 39.643 L/s
Tested conductance in window: 30.322 L/s
Large-start split x in window: 0.25374 mTorr
Design conductance: 200 L/s
x for +/-1% flow, linear: 0.012319 mTorr
x for +/-1% flow, solved: 0.011865 mTorr
Argon pressure (rough): 3 mTorr
Added sticking by implantation: 0.11606
Worst threshold with implantation: 156.08 L/s
Voltage drop on full poisoning: 30 %
Worst threshold with voltage drop: 217.23 L/s
Sputtered flux exchanged: 5 %
Worst threshold with exchange: 113.55 L/s
Hot-gas temperature: 400 K
Worst threshold in hot gas: 174 L/s
Worst threshold, doubled Y_c: 88.061 L/s
O2 diffusion coefficient in Ar: 47387 cm2/s
Thin-aperture radius for design C: 2.3907 cm
Connecting duct length: 5 cm
Duct radius for design C in Ar: 3.8965 cm
Internal diffusive mixing rate: 14031 L/s
Internal mixing required: 287.98 L/s
```
